# Intensity at the vertex of a mask corner in coherent imaging: test program

```python
"""
Result under test: with on-axis coherent scalar light and a pupil unchanged by
a 90 degree rotation, the intensity at the vertex of a clear quadrant is 1/16
of the clear-field value, and 9/16 for the complementary opening.

Symbols: fx, fy  pupil coordinates in units of NA/wavelength
         x, y    wafer coordinates in units of wavelength/NA
         P       complex pupil function; a  image amplitude (clear field = 1)
The infinite mask is the limit of a mask lit by a wide Gaussian beam
exp(-r^2/W^2). Two widths W are combined to remove the 1/W^2 error.
The angular grid has 701 points, so it has no fourfold symmetry of its own.
"""
import numpy as np
from scipy.special import dawsn, j1, sici
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

pi = np.pi
CLEAR = ((1, 1),)
COMPLEMENT = ((-1, 1), (1, -1), (-1, -1))


def make_grid(radius=lambda q: np.ones_like(q), inner=0.0):
    """Quadrature points and area weights inside a hard aperture."""
    node, weight = np.polynomial.legendre.leggauss(280)
    t = inner + (1 - inner) * (node + 1) / 2
    wt = (1 - inner) * weight / 2
    q = 2 * pi * (np.arange(701) + 0.3) / 701
    R = radius(q)
    fx = t[:, None] * (R * np.cos(q))[None, :]
    fy = t[:, None] * (R * np.sin(q))[None, :]
    area = (wt * t)[:, None] * (R**2)[None, :] * 2 * pi / 701
    return fx, fy, area


def half_line(f, W):
    """Integral over x > 0 of exp(-x^2/W^2 - 2 pi i f x)."""
    z = -pi * W * f
    return np.sqrt(pi) * W / 2 * np.exp(-z * z) + 1j * W * dawsn(z)


def amplitude(grid, P=1.0, quadrants=CLEAR, at=(0.0, 0.0), tilt=(0.0, 0.0)):
    """Image amplitude at a point, summed directly over the pupil."""
    fx, fy, area = grid
    factor = area * P
    if at != (0.0, 0.0):
        factor = factor * np.exp(2j * pi * (fx * at[0] + fy * at[1]))
    values = []
    for W in (8.0, 16.0):
        mx = half_line(fx - tilt[0], W)
        my = half_line(fy - tilt[1], W)
        mask = 0
        for sx, sy in quadrants:
            mask = mask + (mx if sx > 0 else mx.conj()) * (my if sy > 0 else my.conj())
        values.append(np.sum(factor * mask))
    return (4 * values[1] - values[0]) / 3


def pair(a):
    """Intensities of an opening and of its exact negative."""
    return abs(a)**2, abs(1 - a)**2


disc = make_grid()
fx, fy, area = disc
rho2 = fx**2 + fy**2

# ---- main claim: hard four-lobed aperture, turned relative to the mask edges;
# ---- with its fourfold amplitude and phase errors the pupil has no mirror symmetry
lobed = make_grid(lambda q: 1 + 0.1 * np.cos(4 * q + 0.6))
gx, gy, _ = lobed
g2 = gx**2 + gy**2
cos4 = gx**4 - 6 * gx**2 * gy**2 + gy**4      # rho^4 cos(4 theta)
sin4 = 4 * gx * gy * (gx**2 - gy**2)          # rho^4 sin(4 theta)
P4 = (1 - 0.3 * g2 + 0.2 * cos4) * np.exp(1j * (2 * g2 + 1.5 * sin4))
lobed_clear = abs(amplitude(lobed, P4))**2
lobed_comp = abs(amplitude(lobed, P4, COMPLEMENT))**2
assert abs(lobed_clear - 1 / 16) < 2e-5
assert abs(lobed_comp - 9 / 16) < 5e-5

# a blocked pupil centre removes the clear field and both vertex amplitudes
blocked = make_grid(inner=0.3)
assert abs(amplitude(blocked)) < 2e-5
assert abs(amplitude(blocked, 1.0, COMPLEMENT)) < 2e-5

# a straight edge has intensity 1/4 at the edge
edge_intensity = abs(amplitude(disc, 1.0, ((1, 1), (1, -1))))**2
assert abs(edge_intensity - 0.25) < 2e-5

# ---- broken symmetry: elliptical pupils
ratio = 0.8


def ellipse(angle):
    return make_grid(lambda q: ratio / np.sqrt(
        ratio**2 * np.cos(q - angle)**2 + np.sin(q - angle)**2))


a_diag = amplitude(ellipse(pi / 4))
a_aligned = amplitude(ellipse(0.0))
assert abs(a_diag - np.arctan(ratio) / pi) < 2e-5
assert abs(a_aligned - 0.25) < 2e-5


# ---- broken symmetry: coma and astigmatism
def coma_pupil(c):
    return np.exp(1j * c * (3 * rho2 - 2) * fx)


def astig_pupil(c):
    return np.exp(2j * c * fx * fy)


def coma_formula(c):
    return 0.25 + quad(lambda u: np.sin(c * (3 * u**3 - 2 * u)) / u, 0, 1)[0] / (2 * pi)


def astig_formula(c):
    s = np.sin(2 * (np.arange(400) + 0.5) * 2 * pi / 400)
    return 0.25 - 1j * np.mean(sici(c * s)[0] / s) / (2 * pi)


for c in (0.3, 1.0):
    assert abs(amplitude(disc, coma_pupil(c)) - coma_formula(c)) < 2e-5
    assert abs(amplitude(disc, astig_pupil(c)) - astig_formula(c)) < 2e-5


# ---- tilted illumination and a finite disc source
def tilt_formula(sx, sy):
    k = np.sqrt(1 - sx**2 - sy**2)
    return 0.25 + 1j * (np.arcsinh(sx / k) + np.arcsinh(sy / k)) / (2 * pi)


for s in ((0.4, 0.3), (0.2, -0.35)):
    assert abs(amplitude(disc, tilt=s) - tilt_formula(*s)) < 2e-5

sigma = 0.3
mean_sq = dblquad(lambda q, s: s * np.arcsinh(s * np.cos(q) / np.sqrt(1 - s * s))**2,
                  0, sigma, 0, 2 * pi)[0] / (pi * sigma**2)
source_add = mean_sq / (2 * pi**2)
node, weight = np.polynomial.legendre.leggauss(2)
source_direct = np.zeros(2)
for n, w in zip(node, weight):
    s = sigma * np.sqrt((n + 1) / 2)
    for q in (np.arange(8) + 0.5) * pi / 4:
        a = amplitude(disc, tilt=(s * np.cos(q), s * np.sin(q)))
        source_direct += w / 2 / 8 * np.array(pair(a))
assert abs(source_direct[0] - 1 / 16 - source_add) < 5e-6
assert abs(source_direct[1] - 9 / 16 - source_add) < 5e-6
source_small = sigma**2 / (8 * pi**2)
assert abs(source_small / source_add - 1) < 0.1   # next order is of size sigma^2

# ---- worked example: i-line stepper, rough typical values
wavelength, NA, n_resist = 365.0, 0.6, 1.7
unit = wavelength / NA                         # nm

h = 0.01
slope_x = (amplitude(disc, at=(h, 0.0)) - amplitude(disc, at=(-h, 0.0))).real / (2 * h)
slope_y = (amplitude(disc, at=(0.0, h)) - amplitude(disc, at=(0.0, -h))).real / (2 * h)
assert abs(slope_x - 1) < 1e-3 and abs(slope_y - 1) < 1e-3

u_contour = brentq(lambda u: abs(amplitude(disc, at=(u, u)))**2 - 0.25, 0.0, 0.4, xtol=1e-7)
pullback = np.sqrt(2) * u_contour * unit
point = (u_contour, u_contour)
assert abs(abs(amplitude(disc, 1.0, COMPLEMENT, at=point))**2 - 0.25) < 5e-5

focus_rows = []
for z in (0.0, 500.0, 1000.0):
    P = np.exp(2j * pi * z / wavelength * (np.sqrt(1 - NA**2 * rho2) - 1))
    row = [abs(amplitude(disc, P, m, at=r))**2
           for r in ((0.0, 0.0), point) for m in (CLEAR, COMPLEMENT)]
    assert abs(row[0] - 1 / 16) < 2e-5 and abs(row[1] - 9 / 16) < 5e-5
    focus_rows.append((z, row))
assert abs(focus_rows[2][1][2] - focus_rows[0][1][2]) > 0.01

# ---- sizes of neglected effects, one at a time
side = 3000.0                                  # nm, isolated square
L = side / unit
square = np.sum(area * L**2 * np.sinc(fx * L) * np.sinc(fy * L)
                * np.exp(-1j * pi * L * (fx + fy)))

leak = 1e-3                                    # intensity transmission of the absorber
leak_rows = [(abs(0.25 + 0.75 * t)**2, abs(0.75 + 0.25 * t)**2)
             for t in (-np.sqrt(leak), np.sqrt(leak))]

bias = 5.0                                     # nm, each edge moved into the opening
d = bias / unit
biased = amplitude(disc, at=(-d, -d))
# two edge strips are lost; their overlap, a square of side d, is counted once
bias_formula = 0.25 - 2 * d + pi * d**2
assert abs(biased - bias_formula) < 1e-5       # cubic remainder is about 2e-6

round_nm = 50.0                                # nm, mask corner radius at wafer scale
R = round_nm / unit


def spread(y, x):
    r = np.hypot(x, y) + 1e-12
    return j1(2 * pi * r) / r


missing = dblquad(spread, 0, R, 0,
                  lambda x: R - np.sqrt(max(R * R - (R - x)**2, 0.0)))[0]
rounded = 0.25 - missing

waves = 0.02                                   # aberration coefficient in wavelengths
coma = amplitude(disc, coma_pupil(2 * pi * waves))
coma_neg = amplitude(disc, coma_pupil(-2 * pi * waves))
astig = amplitude(disc, astig_pupil(2 * pi * waves))

sine = NA / n_resist
cz = np.sqrt(1 - sine**2 * rho2)
ax = amplitude(disc, 1 - sine**2 * fx**2 / (1 + cz))
ay = amplitude(disc, -sine**2 * fx * fy / (1 + cz))
az = amplitude(disc, -sine * fx)
assert abs(ax - 0.25) < 2e-5
assert abs(abs(az) - sine / (2 * pi)) < 2e-5
vector = (abs(ax)**2 + abs(ay)**2 + abs(az)**2,
          abs(1 - ax)**2 + abs(ay)**2 + abs(az)**2)


def blurred(length_nm):
    """Gaussian average of both images about the vertex."""
    t, w = np.polynomial.hermite_e.hermegauss(3)
    w = w / w.sum()
    total = np.zeros(2)
    for i in range(3):
        for j in range(3):
            r = (float(t[i] * length_nm / unit), float(t[j] * length_nm / unit))
            total += w[i] * w[j] * np.array(pair(amplitude(disc, at=r)))
    return total


small = 5.0
small_gain = blurred(small) - np.array(pair(amplitude(disc)))
assert np.all(np.abs(small_gain / (2 * (small / unit)**2) - 1) < 0.03)
blur_nm = 30.0
blur = blurred(blur_nm)


def show(label, values):
    c, d = values
    print(f"{label}: {c:.4f}, {d:.4f}; change {100*(16*c-1):+.1f} %, {100*(16*d/9-1):+.1f} %")


print("All intensities are relative to the clear field (dimensionless)")
print(f"Ideal vertex, clear corner and complement: {1/16:.4f}, {9/16:.4f}")
print(f"Twisted four-lobed pupil, computed: {lobed_clear:.5f}, {lobed_comp:.5f}")
print(f"Straight edge, computed: {edge_intensity:.5f}")
print(f"Ellipse axis ratio: {ratio:.2f}")
print(f"Ellipse along diagonal, clear corner amplitude: {a_diag.real:.5f}")
print(f"Ellipse along diagonal, clear corner intensity: {abs(a_diag)**2:.5f}")
print(f"Ellipse along an edge, clear corner intensity: {abs(a_aligned)**2:.5f}")
print(f"Wavelength: {wavelength:.0f} nm; NA: {NA:.2f}; resist index: {n_resist:.2f}")
print(f"Length unit wavelength/NA: {unit:.1f} nm")
print(f"Amplitude slope at vertex along x: {slope_x/unit:.6f} per nm")
print(f"Contour at 1/4: diagonal distance from vertex: {pullback:.1f} nm")
print(f"Contour at 1/4: x = y = {u_contour*unit:.1f} nm")
print("Defocus rows: vertex clear, complement; contour point clear, complement")
for z, row in focus_rows:
    print(f"Defocus {z:.0f} nm: " + ", ".join(f"{v:.4f}" for v in row))
print("Neglected effects: clear corner, complement; relative changes")
show(f"Disc source, sigma {sigma:.2f}", (1 / 16 + source_add, 9 / 16 + source_add))
print(f"Source increment, full and small-sigma: {source_add:.6f}, {source_small:.6f}")
show(f"Isolated square, side {side:.0f} nm", pair(square))
show(f"Absorber leakage {leak:.4f}, opposite phase", leak_rows[0])
show(f"Absorber leakage {leak:.4f}, same phase", leak_rows[1])
show(f"Edge bias {bias:.0f} nm into opening", pair(biased))
print(f"Edge bias amplitude, computed and formula: {biased.real:.5f}, {bias_formula:.5f}")
show(f"Mask corner radius {round_nm:.0f} nm at wafer scale", pair(rounded))
show(f"Coma +{waves:.2f} wavelength", pair(coma))
show(f"Coma -{waves:.2f} wavelength", pair(coma_neg))
show(f"Diagonal astigmatism {waves:.2f} wavelength", pair(astig))
show("Vector imaging in resist, x-polarized", vector)
print(f"Longitudinal and cross-polarized amplitudes: {abs(az):.5f}, {abs(ay):.5f}")
show(f"Resist blur, standard deviation {blur_nm:.0f} nm", blur)
print(f"Leading-order blur increment: {2*(blur_nm/unit)**2:.5f}")
print("every check passed")
```

Running it gives:

```
All intensities are relative to the clear field (dimensionless)
Ideal vertex, clear corner and complement: 0.0625, 0.5625
Twisted four-lobed pupil, computed: 0.06250, 0.56250
Straight edge, computed: 0.25000
Ellipse axis ratio: 0.80
Ellipse along diagonal, clear corner amplitude: 0.21478
Ellipse along diagonal, clear corner intensity: 0.04613
Ellipse along an edge, clear corner intensity: 0.06250
Wavelength: 365 nm; NA: 0.60; resist index: 1.70
Length unit wavelength/NA: 608.3 nm
Amplitude slope at vertex along x: 0.001643 per nm
Contour at 1/4: diagonal distance from vertex: 94.4 nm
Contour at 1/4: x = y = 66.7 nm
Defocus rows: vertex clear, complement; contour point clear, complement
Defocus 0 nm: 0.0625, 0.5625, 0.2500, 0.2500
Defocus 500 nm: 0.0625, 0.5625, 0.2032, 0.3325
Defocus 1000 nm: 0.0625, 0.5625, 0.1218, 0.4672
Neglected effects: clear corner, complement; relative changes
Disc source, sigma 0.30: 0.0637, 0.5637; change +1.9 %, +0.2 %
Source increment, full and small-sigma: 0.001194, 0.001140
Isolated square, side 3000 nm: 0.0584, 0.5752; change -6.6 %, +2.3 %
Absorber leakage 0.0010, opposite phase: 0.0512, 0.5507; change -18.1 %, -2.1 %
Absorber leakage 0.0010, same phase: 0.0749, 0.5744; change +19.9 %, +2.1 %
Edge bias 5 nm into opening: 0.0547, 0.5871; change -12.6 %, +4.4 %
Edge bias amplitude, computed and formula: 0.23378, 0.23377
Mask corner radius 50 nm at wafer scale: 0.0603, 0.5693; change -3.6 %, +1.2 %
Coma +0.02 wavelength: 0.0529, 0.5929; change -15.4 %, +5.4 %
Coma -0.02 wavelength: 0.0729, 0.5329; change +16.6 %, -5.3 %
Diagonal astigmatism 0.02 wavelength: 0.0629, 0.5629; change +0.6 %, +0.1 %
Vector imaging in resist, x-polarized: 0.0657, 0.5657; change +5.1 %, +0.6 %
Longitudinal and cross-polarized amplitudes: 0.05617, 0.00504
Resist blur, standard deviation 30 nm: 0.0673, 0.5673; change +7.6 %, +0.8 %
Leading-order blur increment: 0.00486
every check passed
```
